# Density Profile of a Nondegenerate Electron Accumulation Layer at an Ohmic Contact: verification in Python

```python
"""
Electron accumulation layer at an ohmic contact, undoped semiconductor, x > 0.
Result under test: n(x) = n_s / (1 + x/(sqrt(2) L))**2,
with L = sqrt(eps kT / (e^2 n_s)) and n_s the electron density at the contact.
Assumptions: equilibrium, Boltzmann statistics, no donors or holes,
field and density vanishing far from the contact.
In the solver x is in units of L, densities are in units of n_s, u = ln(n/n_s).
The numerical side solves Poisson's equation directly by finite volumes.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

ROOT2 = np.sqrt(2.0)


def solve_poisson(x, u_contact=0.0, donors=0.0, intrinsic=0.0):
    """Newton solution of u'' = exp(u) - donors - intrinsic^2 exp(-u),
    with u given at the contact and zero field at the last grid point."""
    h = np.diff(x)
    cell = 0.5 * (h + np.append(h[1:], 0.0))
    u = np.full(x.size, float(u_contact))
    bands = np.zeros((3, h.size))
    bands[0, 1:] = -1.0 / h[1:]
    bands[2, :-1] = -1.0 / h[1:]
    for _ in range(200):
        electrons = np.exp(u[1:])
        holes = intrinsic**2 * np.exp(-u[1:])
        slope = np.diff(u) / h
        residual = (slope - np.append(slope[1:], 0.0)
                    + cell * (electrons - donors - holes))
        bands[1] = (1.0 / h + np.append(1.0 / h[1:], 0.0)
                    + cell * (electrons + holes))
        step = solve_banded((1, 1), bands, -residual)
        u[1:] += step
        if np.max(np.abs(step)) < 1e-7:
            return u
    raise RuntimeError("Newton iteration did not converge")


def law(x_scaled):
    return 1.0 / (1.0 + x_scaled / ROOT2)**2


# Model parameters
temperature = 300.0
eps_r = 10.0
mass_ratio = 1.0
affinity = 4.00
work_functions = (4.15, 4.12)
donor_cm3 = 1e14
intrinsic_cm3 = 1e12
slab_nm = 100.0

kT = const.k * temperature
kT_eV = kT / const.e
eps = eps_r * const.epsilon_0
mass = mass_ratio * const.m_e
N_c = 2.0 * (mass * kT / (2.0 * np.pi * const.hbar**2))**1.5

# Contact density: closed form against quadrature over the band
barriers, contact_density, debye, degeneracy = [], [], [], []
for work_function in work_functions:
    barrier = work_function - affinity
    b = barrier / kT_eV
    n_boltz = N_c * np.exp(-b)
    prefactor = (2.0 * mass * kT / const.hbar**2)**1.5 / (2.0 * np.pi**2)
    integral = quad(lambda t: np.sqrt(t) * expit(-(t + b)), 0.0, 60.0,
                    epsabs=1e-14, epsrel=1e-11, limit=300)[0]
    correction = prefactor * integral / n_boltz - 1.0
    predicted = -np.exp(-b) / 2.0**1.5
    # the next term of the series is smaller by about exp(-b)
    assert abs(correction / predicted - 1.0) < 0.02
    barriers.append(barrier)
    contact_density.append(n_boltz)
    debye.append(np.sqrt(eps * kT / (const.e**2 * n_boltz)))
    degeneracy.append(correction)
n_s, L = contact_density[0], debye[0]
L_nm = L * 1e9
n_s_cm3 = n_s * 1e-6

# Profile, slope and sheet density on a domain of 2000 Debye lengths
x = np.expm1(np.linspace(0.0, np.log(2001.0), 4001))
x[0] = 0.0
u = solve_poisson(x)
near = x <= 50.0
profile_error = np.max(np.abs(np.exp(u[near]) / law(x[near]) - 1.0))
# the finite domain itself raises the density by about 5.4e-4 at x = 50
assert profile_error < 1e-3
inner = x <= 20.0
slope = np.gradient(u, x, edge_order=2)
slope_error = np.max(np.abs(slope[inner] / (-ROOT2 * np.exp(u[inner] / 2)) - 1))
assert slope_error < 1e-3
sheet_scaled = trapezoid(np.exp(u), x)
assert abs(sheet_scaled / ROOT2 - 1.0) < 1e-4
cumulative = cumulative_trapezoid(np.exp(u), x, initial=0.0)
half_fraction = np.interp(ROOT2, x, cumulative) / sheet_scaled
assert abs(half_fraction - 0.5) < 1e-3


def density_at(u_grid, x_nm):
    """Electron density in cm^-3 at a distance in nm, from a grid solution."""
    s = np.interp(np.log1p(x_nm / L_nm), np.log1p(x), u_grid)
    return n_s_cm3 * np.exp(s)


# Second metal: the distant density hardly depends on the contact density
far_nm = 500.0
u_second = solve_poisson(x, np.log(contact_density[1] / n_s))
ratio_numeric = density_at(u_second, far_nm) / density_at(u, far_nm)
ratio_law = (contact_density[1] * law(far_nm * 1e-9 / debye[1])
             / (n_s * law(far_nm * 1e-9 / L)))
assert abs(ratio_numeric / ratio_law - 1.0) < 1e-3
far_limit_cm3 = 2 * eps * kT / (const.e * far_nm * 1e-9)**2 * 1e-6
far_law_cm3 = n_s_cm3 * law(far_nm / L_nm)

# Finite slab with zero field at its far face
d = slab_nm / L_nm
x_slab = np.linspace(0.0, d, 4001)
u_slab = solve_poisson(x_slab)
n_min = brentq(lambda m: np.cos(np.sqrt(m / 2) * d)**2 - m,
               0.0, min(1.0, np.pi**2 / (2 * d**2)))
secant = n_min / np.cos(np.sqrt(n_min / 2) * (d - x_slab))**2
assert np.max(np.abs(np.exp(u_slab) / secant - 1.0)) < 1e-4

# Donor background and intrinsic background
u_donor = solve_poisson(x, donors=donor_cm3 / n_s_cm3)
u_intrinsic = solve_poisson(x, intrinsic=intrinsic_cm3 / n_s_cm3)
deep_nm = 10000.0
assert abs(density_at(u_donor, 20.0) / density_at(u, 20.0) - 1) < 0.05
assert abs(density_at(u_intrinsic, 100.0) / density_at(u, 100.0) - 1) < 0.01
assert abs(density_at(u_donor, deep_nm) / donor_cm3 - 1) < 0.01
assert 1.0 < density_at(u_intrinsic, deep_nm) / intrinsic_cm3 < 1.2
assert n_s_cm3 * law(deep_nm / L_nm) < 0.5 * intrinsic_cm3

# Printed numbers
bohr = const.physical_constants["Bohr radius"][0]
print(f"temperature = {temperature:.0f} K, kT = {kT_eV:.5f} eV")
print(f"relative permittivity = {eps_r:.1f}, mass ratio = {mass_ratio:.1f}")
print(f"electron affinity = {affinity:.2f} eV")
print(f"effective density of states N_c = {N_c*1e-6:.4e} cm^-3")
for i, work_function in enumerate(work_functions):
    print(f"metal {i+1}: work function = {work_function:.2f} eV, "
          f"barrier = {barriers[i]:.2f} eV")
    print(f"  contact density n_s = {contact_density[i]*1e-6:.4e} cm^-3")
    print(f"  Debye length L = {debye[i]*1e9:.3f} nm")
    print(f"  Fermi-Dirac correction to n_s = {100*degeneracy[i]:.3f} %")
print("all following lines: metal 1 unless stated")
print(f"Debye length L = {L/bohr:.1f} bohr")
print(f"sqrt(2) L = {ROOT2*L_nm:.3f} nm")
print(f"sheet density sqrt(2) L n_s = {ROOT2*L*n_s*1e-4:.4e} cm^-2")
print(f"contact field magnitude = {ROOT2*kT_eV/L*1e-6:.3f} V/um")
print(f"numerical sheet density / (L n_s) = {sheet_scaled:.5f}")
print(f"numerical sheet fraction within sqrt(2) L = {half_fraction:.5f}")
print(f"largest relative profile error, x <= 50 L = {profile_error:.1e}")
print(f"largest relative slope error, x <= 20 L = {slope_error:.1e}")
print("x (nm), n law (cm^-3), n numerical (cm^-3), E_c - E_F (eV)")
for x_nm in (0.0, 20.0, 100.0, 500.0):
    edge = barriers[0] + 2 * kT_eV * np.log(1 + x_nm / (ROOT2 * L_nm))
    print(f"  {x_nm:5.0f}  {n_s_cm3*law(x_nm/L_nm):.4e}  "
          f"{density_at(u, x_nm):.4e}  {edge:.4f}")
print(f"contact density ratio, metal 2 / metal 1 = "
      f"{contact_density[1]/n_s:.3f}")
print(f"density ratio at {far_nm:.0f} nm: law {ratio_law:.4f}, "
      f"numerical {ratio_numeric:.4f}")
print(f"far limit 2 eps kT/(e x)^2 at {far_nm:.0f} nm = "
      f"{far_limit_cm3:.4e} cm^-3")
print(f"far limit / law at {far_nm:.0f} nm = {far_limit_cm3/far_law_cm3:.4f}")
print(f"slab of {slab_nm:.0f} nm, density at far face:")
print(f"  secant formula = {n_min*n_s_cm3:.4e} cm^-3")
print(f"  numerical = {np.exp(u_slab[-1])*n_s_cm3:.4e} cm^-3")
print(f"  semi-infinite law = {n_s_cm3*law(d):.4e} cm^-3")
print(f"donor density = {donor_cm3:.1e} cm^-3, "
      f"intrinsic density = {intrinsic_cm3:.1e} cm^-3")
print("x (nm), n law, n with donors, n with intrinsic carriers (cm^-3)")
for x_nm in (20.0, 100.0, 1000.0, deep_nm):
    print(f"  {x_nm:5.0f}  {n_s_cm3*law(x_nm/L_nm):.4e}  "
          f"{density_at(u_donor, x_nm):.4e}  "
          f"{density_at(u_intrinsic, x_nm):.4e}")
print("every check passed")
```

Running it gives:

```
temperature = 300 K, kT = 0.02585 eV
relative permittivity = 10.0, mass ratio = 1.0
electron affinity = 4.00 eV
effective density of states N_c = 2.5094e+19 cm^-3
metal 1: work function = 4.15 eV, barrier = 0.15 eV
  contact density n_s = 7.5802e+16 cm^-3
  Debye length L = 13.729 nm
  Fermi-Dirac correction to n_s = -0.107 %
metal 2: work function = 4.12 eV, barrier = 0.12 eV
  contact density n_s = 2.4191e+17 cm^-3
  Debye length L = 7.685 nm
  Fermi-Dirac correction to n_s = -0.339 %
all following lines: metal 1 unless stated
Debye length L = 259.4 bohr
sqrt(2) L = 19.415 nm
sheet density sqrt(2) L n_s = 1.4717e+11 cm^-2
contact field magnitude = 2.663 V/um
numerical sheet density / (L n_s) = 1.41421
numerical sheet fraction within sqrt(2) L = 0.50000
largest relative profile error, x <= 50 L = 5.4e-04
largest relative slope error, x <= 20 L = 1.4e-04
x (nm), n law (cm^-3), n numerical (cm^-3), E_c - E_F (eV)
      0  7.5802e+16  7.5802e+16  0.1500
     20  1.8392e+16  1.8392e+16  0.1866
    100  2.0038e+15  2.0038e+15  0.2439
    500  1.0591e+14  1.0594e+14  0.3199
contact density ratio, metal 2 / metal 1 = 3.191
density ratio at 500 nm: law 1.0337, numerical 1.0337
far limit 2 eps kT/(e x)^2 at 500 nm = 1.1429e+14 cm^-3
far limit / law at 500 nm = 1.0792
slab of 100 nm, density at far face:
  secant formula = 4.9262e+15 cm^-3
  numerical = 4.9262e+15 cm^-3
  semi-infinite law = 2.0038e+15 cm^-3
donor density = 1.0e+14 cm^-3, intrinsic density = 1.0e+12 cm^-3
x (nm), n law, n with donors, n with intrinsic carriers (cm^-3)
     20  1.8392e+16  1.8590e+16  1.8393e+16
    100  2.0038e+15  2.1665e+15  2.0044e+15
   1000  2.7495e+13  1.1939e+14  2.8164e+13
  10000  2.8463e+11  1.0000e+14  1.0988e+12
every check passed
```
